Methane on a Bare Li+ Ion: One, Two or Three Hydrogens Forward

**Problem**

Methane can meet an exposed surface cation with one hydrogen forward, with two, or with three. The geometry decides which C–H bonds lie near the cation, which can matter when methane serves as a carbon precursor. Represent the cation by an isolated Li⁺ ion and keep methane a rigid tetrahedron with C–H length b = 0.110 nm. For each approach, find the Li–C distance R at which the energy is lowest and the binding energy there, at the level of second-order Møller–Plesset theory (MP2). Which approach binds most strongly, and is it also the best at every fixed distance?

Put carbon at the origin and the hydrogens along (1,1,1), (1,−1,−1), (−1,1,−1) and (−1,−1,1). The ion sits at R**u**, where **u** is a unit vector:

vertex, one H forward: **u** = (1,1,1)/√3

edge, two H forward: **u** = (1,0,0)

face, three H forward: **u** = −(1,1,1)/√3

A hydrogen is forward if its position has a positive component along **u**. The interaction energy E is zero for separated, rigid fragments, and the binding energy is D = −E at the minimum. Formulas are in atomic units, with 1 bohr = 0.0529 nm and 1 hartree = 27.21 eV.

**First estimate by scaling**

The ion's field at carbon is F = 1/R². It induces a dipole αF in methane, where α is the polarisability. Building up the field from zero gives the energy

E = −∫₀^F αF′ dF′ = −αF²/2 = −α/(2R⁴).

If this were all, the approach allowing the smallest R would win. Let the ion stop when it is a distance s from the nearest hydrogens. Adding a rough ionic radius of 0.08 nm to a rough hydrogen contact radius of 0.12 nm gives s = 0.20 nm.

If a forward C–H bond makes an angle θ with **u**, the law of cosines gives

s² = R² + b² − 2Rb cos θ = (R − b cos θ)² + b² sin²θ.

The outer solution is

R = b cos θ + √(s² − b² sin²θ).

The scalar products of **u** with the bond directions give cos θ = 1, 1/√3 and 1/3 for vertex, edge and face. Hence

vertex: R = 0.110 + 0.200 = 0.310 nm

edge: R = 0.0635 + √(0.0400 − 0.0081) = 0.242 nm

face: R = 0.0367 + √(0.0400 − 0.0108) = 0.208 nm.

Hartree–Fock (HF) theory gives α = 15.71 a.u. For the face, the unrounded distance gives R = 3.925 bohr and R⁴ = 237, so

E ≈ −15.71/(2 × 237) = −0.033 hartree = −0.90 eV.

The same arithmetic gives −0.49 eV for the edge and −0.18 eV for the vertex. The estimate puts the face first because its forward hydrogens make the largest angle with the axis: they project least toward the ion and also stand farthest to the side. It treats methane as an isotropic polarisable point and repulsion as a hard wall.

**The interaction at long range**

Methane is not isotropic. Expand the potential of its charges q, at positions **r**, at the site of the ion:

φ(R**u**) = Σ q/|R**u** − **r**| = Σₗ R^(−l−1) Σ q rˡ Pₗ(cos γ),

where γ is the angle between **r** and **u**, and Pₗ is a Legendre polynomial. The term l = 0 vanishes because methane is neutral. No nonzero vector is unchanged by all rotations of a tetrahedron, so there is no dipole. The second-moment tensor must be a multiple of the unit tensor, so there is no quadrupole.

For l = 3, P₃ = (5cos³γ − 3cos γ)/2. The second part involves the vector Σ q r²**r**, which vanishes. The twofold rotations about x, y and z remove every third moment except S = Σ q xyz. Since xyz appears six times in (**u**·**r**)³,

Σ q r³P₃ = (5/2) × 6 uₓu_yu_z S = 15 uₓu_yu_z S.

Along a C–H bond uₓu_yu_z = 1/(3√3), and the coefficient is O₃ = 5S/√3. It is zero for the edge and −O₃ for the face. The HF density gives O₃ = +2.76 a.u. in the basis used below (the larger aug-cc-pVTZ basis gives O₃ = 2.97 and α = 16.4, and moves the values of K and χ that follow to −8.2 and 11.7, shifts of 4 to 17% with no change of sign), so the octopole term repels a cation at the vertex and attracts it at the face.

For l = 4, P₄ = (35cos⁴γ − 30cos²γ + 3)/8. Write A = Σ q x⁴ and B = Σ q x²y². Then Σ q x²r² = A + 2B and Σ q r⁴ = 3A + 6B. For the edge the coefficient is

K = [35A − 30(A + 2B) + 3(3A + 6B)]/8 = (7/4)(A − 3B).

For vertex and face, symmetry removes every odd power of a coordinate from the fourth moments. This leaves Σ q(**u**·**r**)⁴ = (3A + 18B)/9 and Σ q(**u**·**r**)²r² = A + 2B. The coefficient is therefore

[35(A + 6B)/3 − 30(A + 2B) + 9A + 18B]/8 = −(7/6)(A − 3B) = −2K/3.

The computed value K = −7.03 a.u. is negative, so this term favours the edge.

The response also has a directional part. The ion acts on methane through

W = d/R² + Q/R³,

where d = Σ q **u**·**r** is the dipole and Q = Σ q r²P₂(cos γ) the quadrupole along **u**. For a perturbation λd + μQ, define χ by ⟨Q⟩ = −χλ at first order in λ, with **u** along a C–H bond. Since ∂E/∂μ = ⟨Q⟩, the mixed energy is −χλμ. Setting λ = 1/R² and μ = 1/R³ gives −χ/R⁵.

Reversing **u** changes the sign of d but not of Q, so the face has +χ/R⁵. On the edge axis a twofold rotation reverses d and leaves Q unchanged, so the mixed term vanishes. The value χ = 13.02 a.u. means that methane responds more strongly when a hydrogen points at the ion.

With s₃ = +1, 0, −1 for vertex, edge, face, and k = K for the edge or −2K/3 otherwise,

E = (−α/2 + s₃O₃)/R⁴ + (k − s₃χ)/R⁵ + terms of order R⁻⁶.

At 60 bohr, HF calculations with a point charge give R⁴E = −5.25, −7.97 and −10.34 a.u. for vertex, edge and face. The law gives −5.23, −7.97 and −10.32.

**Where face and edge change places**

Subtract the edge energy from the face energy:

E(face) − E(edge) = −O₃/R⁴ + (χ − 2K/3 − K)/R⁵.

The difference vanishes at

R* = (χ − 5K/3)/O₃ = (13.02 + 11.72)/2.76 ≈ 9.0 bohr ≈ 0.47 nm.

Within this truncated law, the octopole puts the face lower outside R*, and the R⁻⁵ terms put the edge lower inside it. The omitted terms are not small at this distance. They move the actual crossing inward, so R* is a rough estimate that lies too far out.

MP2 energies on either side show the change. At 1.0 nm they are −1.26, −1.79 and −2.15 meV for vertex, edge and face. At 0.300 nm they are −0.190, −0.260 and −0.246 eV, with the edge lowest. The face is therefore not the best approach at every fixed distance.

For an ion of charge Z, terms linear in the ion's charge gain a factor Z and response terms a factor Z². Dividing the face–edge condition by Z gives

R* = (Zχ − 5K/3)/O₃.

For Z = 2 this is (26.05 + 11.72)/2.76 ≈ 13.7 bohr, or 0.72 nm. This distance is again too large, but the trend is useful: a doubly charged cation widens the region in which the edge is favoured. For Z = −1 the octopole term changes sign, so at leading order the vertex becomes the preferred approach.

**Solution at MP2 level**

Near contact the electron clouds overlap and the expansion no longer suffices. The complex is then treated as one molecule, with the aug-cc-pVDZ basis on carbon and cc-pVDZ on hydrogen and lithium.

MP2 adds to the HF energy the second-order effect of exciting electron pairs from occupied orbitals i, j to empty orbitals a, b. Write g = (ia|jb) and g′ = (ib|ja) for the real repulsion integrals, and Δ = εᵢ + εⱼ − εₐ − ε_b for the orbital-energy denominator. The two equal-spin cases together give

½Σ(g − g′)²/Δ = Σ(g² − gg′)/Δ,

because exchanging the labels a and b turns g′² into g². Pairs of opposite spin have no exchange term and give Σg²/Δ. The sum is

E₂ = Σ g(2g − g′)/Δ.

The 1s orbitals of carbon and lithium are left out of this sum. The interaction energy is

E = E(complex) − E(CH₄) − E(Li⁺),

with all three energies computed in the basis of the complex. This counterpoise correction prevents a fragment from appearing more stable in the complex merely because it can borrow its partner's basis functions. It removes 0.008, 0.015 and 0.018 eV of apparent binding for vertex, edge and face.

The minima are:

vertex: R = 0.304 nm, D = 0.191 eV = 18.4 kJ/mol

edge: R = 0.243 nm, D = 0.377 eV = 36.4 kJ/mol

face: R = 0.225 nm, D = 0.432 eV = 41.7 kJ/mol.

The three-hydrogen face binds most strongly, by 0.055 eV over the edge and 0.242 eV over the vertex. This ranks three symmetric approaches; intermediate orientations were not examined. The digits belong to this basis: a larger one deepens the face and edge wells by 0.04 to 0.06 eV, as discussed below, without changing their order.

**Why the face wins at contact**

Divide E into four parts. The static part is the energy of a unit point charge in the potential of undistorted methane. The repulsion is the further HF energy when the undistorted orbitals of both fragments are made mutually orthogonal, as the Pauli principle requires; it also contains the effect of the ion's finite size. The response is the HF energy gained when the orbitals relax, including any charge transfer. Correlation is the MP2 contribution.

Compare face and edge first at the same distance, R = 0.225 nm. The repulsion is 0.169 eV at the face and 0.286 eV at the edge. The totals are −0.432 and −0.341 eV. Without repulsion they would be

face: −0.432 − 0.169 = −0.601 eV

edge: −0.341 − 0.286 = −0.627 eV.

The attractive parts still slightly favour the edge, and the smaller repulsion at the face reverses the order. At the edge the ion therefore settles farther out, where its binding is 0.377 eV.

At 0.300 nm the repulsion is small, 0.009 eV at the face and 0.017 eV at the edge. The response is −0.200 eV at the face and −0.242 eV at the edge. This difference of 0.042 eV outweighs the other parts, which together favour the face, and leaves the edge 0.014 eV lower.

The vertex is a different case. At its minimum the static part is +0.107 eV and the repulsion +0.060 eV, so binding comes from the response of −0.361 eV. In the basis used here, correlation contributes no more than 0.007 eV in size at any of the three minima. The ranking is thus already present in HF theory.

**Comparison of the estimate with the solution**

The scaling estimate gives the right order, but its quality varies:

vertex: 0.18 eV estimated, 0.19 eV computed

edge: 0.49 eV estimated, 0.38 eV computed

face: 0.90 eV estimated, 0.43 eV computed.

The face's error can be traced in steps. The computed distance is 0.225 nm instead of 0.208 nm. There R = 4.25 bohr and R⁴ = 327, so the isotropic attraction falls from 0.90 to

15.71/(2 × 327) = 0.0240 hartree = 0.65 eV.

The actual static and response parts sum to 0.099 + 0.500 = 0.599 eV of attraction. Repulsion removes 0.169 eV and correlation adds 0.002 eV, which leaves 0.432 eV. The two main faults are thus the contact distance and the neglected cost of repulsion at the minimum.

The hard-wall picture can be judged from the computed Li–H distances. With s² = (R − b cos θ)² + b² sin²θ, the minima correspond to s = 0.194, 0.201 and 0.215 nm for vertex, edge and face. One contact distance serves the first two well. At the face the ion stops sooner than the rule predicts.

The vertex estimate is close because errors cancel. At the computed distance the isotropic attraction is 0.20 eV, whereas static and response parts give 0.254 eV. Repulsion and correlation then remove 0.064 eV.

Adding the R⁻⁵ terms does not make the long-range law safe at contact. For the face at 0.225 nm, R⁵ = 1390 and the two orders are

−(7.86 + 2.76)/327 = −0.0325 hartree

+(4.69 + 13.02)/1390 = +0.0127 hartree.

The second is 39% of the first in size, so later terms cannot be assumed small. The law is useful for the order of the approaches beyond R*, and the well depths need the full calculation.

**How firm is the ranking?**

The face–edge gap of 0.055 eV is the one to examine. Including the 1s electrons in the correlation treatment changes the bindings to 0.438 and 0.382 eV. This is only a rough measure, because the basis is not designed for core correlation. With the def2-TZVP basis at the same distances, the bindings are 0.420 and 0.360 eV. This closeness does not show convergence. With aug-cc-pVTZ on carbon and cc-pVTZ on hydrogen and lithium, the minima move to about 0.220 and 0.239 nm, the bindings rise to about 0.49 and 0.42 eV, and the gap grows to about 0.075 eV. The well depths above are therefore uncertain by some 0.05 eV, while their order is stable.

The methane molecule can also deform. With the ion held in place, one approximate relaxation step lowers the face by 0.028 eV and the edge by 0.036 eV, and the gap becomes 0.461 − 0.413 = 0.048 eV. The face remains first in each case. Correlation beyond MP2 is not included.

At 300 K, kT = 0.026 eV, so the rigid-molecule gap is about 2 kT in the basis used here and about 3 kT in the larger one. The preference for the face compares minima along R for three fixed orientations. It is not a claim that each is stable against rotation, or that methane stays locked with its face toward the ion. For the face, the harmonic zero-point energy of the Li–C stretch is 0.011 eV with the ion held fixed; hindered rotation is not included.

**From the bare ion to a lithium fluoride surface**

On a real surface the cation is not isolated, and its neighbours change the field that methane feels. Take lithium fluoride with a rough Li–F spacing of 0.20 nm and represent its other ions by charges ±1. At carbon, 0.225 nm above a lithium ion, the field over a flat (001) terrace is 0.21 of the bare-ion field. At the corner of a small cube it is 0.52. Since the leading induction energy varies as F², these ratios suggest factors of about 0.04 and 0.27. Repeating the MP2 curves at the corner gives lowest energies of −0.080 eV for the face at 0.256 nm and −0.057 eV for the edge at 0.274 nm. For the vertex the interpolated energy stays positive over the whole range scanned, 0.263 to 0.377 nm, and is lowest, at +0.008 eV, near the outer end, so no binding was found there. The face still comes first, but its binding is about one fifth of the bare-ion value, and its lead of 0.023 eV is slightly below kT at 300 K. These corner values use one azimuth, with the face's forward hydrogens lined up with the nearest fluoride ions; turning methane by 60° about the axis at the same distance cuts the face's lead to about 0.014 eV. They also omit the anions' electron clouds and the lattice's response. They indicate the rough size of the correction and are not predictions of measured adsorption energies. The 0.43 eV found for bare Li⁺ should not be carried over to a crystal surface.

The computed values are collected in the numerical output below.

Computed values

```
C-H length used: 0.110 nm
C-H length at free MP2 minimum: 0.1099 nm
basis functions in complex: 57
HF polarisability alpha: 15.71 a.u.
HF octopole O3: 2.764, from potential 2.770 a.u.
HF hexadecapole K: -7.033, from potential -7.002 a.u.
HF mixed response chi: 13.023 a.u.
vertex: E*R^4 at 60 bohr -5.249, law -5.230 a.u.
edge: E*R^4 at 60 bohr -7.973, law -7.973 a.u.
face: E*R^4 at 60 bohr -10.340, law -10.324 a.u.
face-edge crossing estimated by law: 0.47 nm
vertex: MP2 energy at 1.0 nm -1.256 meV
edge: MP2 energy at 1.0 nm -1.791 meV
face: MP2 energy at 1.0 nm -2.152 meV
vertex: 1 H forward, R 0.304 nm, D 0.191 eV = 18.4 kJ/mol
edge: 2 H forward, R 0.243 nm, D 0.377 eV = 36.4 kJ/mol
face: 3 H forward, R 0.225 nm, D 0.432 eV = 41.7 kJ/mol
face minus edge binding: 0.055 eV
face minus vertex binding: 0.242 eV
At minimum: static, repulsion, response, correlation, total (eV)
  vertex: +0.107, +0.060, -0.361, +0.004, -0.191
  edge: -0.061, +0.146, -0.470, +0.007, -0.377
  face: -0.099, +0.169, -0.500, -0.002, -0.432
At 0.300 nm: static, repulsion, response, correlation, total (eV)
  vertex: +0.114, +0.070, -0.379, +0.005, -0.190
  edge: -0.031, +0.017, -0.242, -0.005, -0.260
  face: -0.044, +0.009, -0.200, -0.011, -0.246
edge at face's R: repulsion +0.286 eV, total -0.341 eV
vertex: superposition error removed 0.008 eV
edge: superposition error removed 0.015 eV
face: superposition error removed 0.018 eV
vertex: binding with core correlation 0.193 eV
edge: binding with core correlation 0.382 eV
face: binding with core correlation 0.438 eV
edge: binding in def2-TZVP, same R 0.360 eV
face: binding in def2-TZVP, same R 0.420 eV
vertex: relaxation -0.0063 eV, relaxed binding 0.197 eV
edge: relaxation -0.0361 eV, relaxed binding 0.413 eV
face: relaxation -0.0284 eV, relaxed binding 0.461 eV
face stretch zero-point energy, ion fixed: 0.0110 eV
kT at 300 K: 0.0259 eV
rough Li-F spacing used: 0.20 nm
terrace field / bare-ion field: 0.212
corner field / bare-ion field: 0.524
vertex at LiF corner: lowest E +0.008 eV at R 0.373 nm (minimum)
edge at LiF corner: lowest E -0.057 eV at R 0.274 nm (minimum)
face at LiF corner: lowest E -0.080 eV at R 0.256 nm (minimum)
```
